# Apparent First-Order Rate Constant of Hydrogen Desorption from Unequal Sites: verification in Python

```python
"""
Result under test: for independent first-order hydrogen site classes at fixed
temperature, k_app = -d ln N/dt obeys d k_app/dt = -Var(k), where the variance
is weighted with the populations REMAINING at that time.
Symbols: k = site rate constants (1/s), N = total hydrogen (initially 1 unless
a density is stated), p = remaining population shares, E = barriers (eV),
T = temperature (K), theta = coverage of one patch.
The program also tests and sizes exchange, drift, pairing and readsorption.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.sparse import diags
from scipy.sparse.linalg import expm_multiply
from scipy.stats import gamma

mp.mp.dps = 40
kB = const.k / const.e
T0 = 780.0
E = np.array([2.4, 2.5, 2.6])
prefactor = 1e15
share0 = np.array([0.3, 0.5, 0.2])
density0 = 7e14
times = [0.0, 10.0, 60.0]


def rates(T):
    return prefactor * np.exp(-E / (kB * T))


k = rates(T0)


def mean_var(values, weights):
    p = weights / weights.sum()
    mean = p @ values
    return mean, p @ (values - mean) ** 2


def populations(t):
    return share0 * np.exp(-k * t)


def log_total(t):
    return mp.log(sum(mp.mpf(float(a)) * mp.exp(-mp.mpf(float(r)) * t)
                      for a, r in zip(share0, k)))


def log_signal(t):
    return mp.log(sum(mp.mpf(float(a * r)) * mp.exp(-mp.mpf(float(r)) * t)
                      for a, r in zip(share0, k)))


print(f"Temperature {T0:.0f} K, kB*T = {kB*T0:.5f} eV")
print(f"Prefactor {prefactor:.1e} 1/s, initial density {density0:.1e} cm^-2")
for e, a, r in zip(E, share0, k):
    print(f"Barrier {e:.1f} eV: initial share {a:.1f}, k = {r:.5f} 1/s")

# Main law: derivatives of ln N against population moments.
for t in times:
    n = populations(t)
    mean, var = mean_var(k, n)
    slope = -float(mp.diff(log_total, t, 2))
    assert abs(-float(mp.diff(log_total, t)) / mean - 1) < 1e-9
    assert abs(slope / (-var) - 1) < 1e-8
    signal_slope = -float(mp.diff(log_signal, t))
    assert abs(signal_slope / (mean + var / mean) - 1) < 1e-9
    p = n / n.sum()
    print(f"t = {t:.0f} s: N/N0 = {n.sum():.5f}, shares "
          f"{p[0]:.5f} {p[1]:.5f} {p[2]:.5f}")
    print(f"   k_app = {mean:.5f} 1/s, variance = {var:.4e} 1/s^2")
    print(f"   d k_app/dt from ln N = {slope:.4e} 1/s^2")
    print(f"   -d ln(signal)/dt = {signal_slope:.5f} 1/s")

# Direct integration of the kinetics, without the exponential solution.
sol = solve_ivp(lambda t, n: -k * n, (0, 60), share0, method="DOP853",
                rtol=1e-11, atol=1e-14)
assert np.allclose(sol.y[:, -1], populations(60.0), rtol=1e-6, atol=1e-12)

# Initial weights give the wrong variance at a later time.
n10 = populations(10.0)
wrong = (n10 / n10.sum()) @ k
initial_var = mean_var(k, share0)[1]
assert abs(initial_var / mean_var(k, n10)[1] - 1) > 0.2
print(f"Initial-weight variance / true variance at 10 s = "
      f"{initial_var/mean_var(k, n10)[1]:.3f}")

# Accumulated decrease and long-time limit.
area = quad(lambda t: mean_var(k, populations(t))[1], 0, 60, epsabs=1e-12)[0]
drop = float(-mp.diff(log_total, 0) + mp.diff(log_total, 60))
assert abs(area / drop - 1) < 1e-7
late = -float(mp.diff(log_total, 600))
assert abs(late / k.min() - 1) < 1e-5
print(f"Decrease of k_app from 0 to 60 s = {drop:.5f} 1/s; "
      f"integral of variance = {area:.5f} 1/s")
print(f"k_app at 600 s = {late:.5f} 1/s")

# Three coverage readings recover the variance approximately.
N8, N10, N12 = [populations(t).sum() for t in (8.0, 10.0, 12.0)]
k_first, k_second = np.log(N8 / N10) / 2, np.log(N10 / N12) / 2
var_read = (k_first - k_second) / 2
assert abs(var_read / mean_var(k, n10)[1] - 1) < 0.03
print(f"Readings N/N0 at 8, 10, 12 s: {N8:.6f} {N10:.6f} {N12:.6f}")
print(f"Interval k_app: {k_first:.6f}, {k_second:.6f} 1/s; "
      f"variance {var_read:.4e} 1/s^2")

# Gamma distribution of rates mimics a higher reaction order.
m, s, tg = 0.1, 2.0, 10.0


def gamma_moment(power, t):
    return quad(lambda r: r**power * gamma.pdf(r, s, scale=m/s)
                * np.exp(-r*t), 0, np.inf, epsabs=1e-13)[0]


g0, g1, g2 = [gamma_moment(j, tg) for j in range(3)]
kg, vg = g1 / g0, g2 / g0 - (g1 / g0) ** 2
assert abs(kg / (m / (1 + m * tg / s)) - 1) < 1e-6
assert abs(vg / (kg**2 / s) - 1) < 1e-6
assert abs(kg / (m * g0 ** (1 / s)) - 1) < 1e-6
print(f"Gamma rates: mean {m:.1f} 1/s, shape {s:.0f}, order {1+1/s:.1f}")
print(f"   at {tg:.0f} s: N/N0 = {g0:.5f}, k_app = {kg:.5f} 1/s, "
      f"variance = {vg:.4e} 1/s^2")

# General exchange: finite difference against the corrected law.
G = np.array([[-0.05, 0.02, 0.01], [0.04, -0.05, 0.03], [0.01, 0.03, -0.04]])


def exchange_mean(t, generator, rate, start):
    n = expm((generator - np.diag(rate)) * t) @ start
    return mean_var(rate, n)[0], n


h = 0.01
fd = (exchange_mean(5 + h, G, k, share0)[0]
      - exchange_mean(5 - h, G, k, share0)[0]) / (2 * h)
nx = exchange_mean(5.0, G, k, share0)[1]
vx = mean_var(k, nx)[1]
assert abs(fd - (-vx + k @ G @ nx / nx.sum())) < 1e-6 * vx + 1e-8
assert abs(fd + vx) > 0.05 * vx

# Fast exchange freezes k_app; a start in the slow class makes it rise.
w = 50.0
G2 = w * np.array([[-1.0, 1.0], [1.0, -1.0]])
k2 = k[:2]
ka, na = exchange_mean(1.0, G2, k2, np.array([0.5, 0.5]))
kb = exchange_mean(10.0, G2, k2, np.array([0.5, 0.5]))[0]
va = mean_var(k2, na)[1]
assert abs(kb - ka) < 1e-8 and va > 1e-3
slow_start = np.array([0.0, 1.0])
assert exchange_mean(0.01, G2, k2, slow_start)[0] > k2[1] * 1.1
print(f"Fast exchange, two fastest classes, {w:.0f} 1/s each way:")
print(f"   k_app at 1 and 10 s = {ka:.5f}, {kb:.5f} 1/s; "
      f"variance = {va:.4e} 1/s^2")

# Temperature drift: populations from integrated rates, then differences.


def drift_state(t, beta):
    exponent = np.array([quad(lambda u: rates(T0 + beta*u)[i], 0, t,
                              epsabs=1e-13)[0] for i in range(3)])
    return rates(T0 + beta*t), share0 * np.exp(-exponent)


beta_test = 0.2
plus = mean_var(*drift_state(10 + h, beta_test))[0]
minus = mean_var(*drift_state(10 - h, beta_test))[0]
kd, nd = drift_state(10.0, beta_test)
Td = T0 + 10 * beta_test
drift_term = beta_test * (nd @ (kd * E)) / nd.sum() / (kB * Td**2)
vd = mean_var(kd, nd)[1]
assert abs((plus - minus) / (2*h) - (-vd + drift_term)) < 1e-4 * vd
beta = 0.01
print(f"Temperature drift {beta:.2f} K/s:")
for t in times[1:]:
    n = populations(t)
    term = beta * (n @ (k * E)) / n.sum() / (kB * T0**2)
    print(f"   at {t:.0f} s: drift term / variance = "
          f"{term/mean_var(k, n)[1]:.4f}")

# Diffusion between three adjoining strips with reflecting outer edges.
hop_barrier, hop_prefactor, hop_length = 1.7, 1e14, 0.384
hop = hop_prefactor * np.exp(-hop_barrier / (kB * T0))
D = hop * hop_length**2
total_width = 30000.0


def strip_ratio(t, cells):
    dx = total_width / cells
    x = (np.arange(cells) + 0.5) / cells
    kx = np.where(x < 0.3, k[0], np.where(x < 0.8, k[1], k[2]))
    neighbours = np.full(cells, 2.0)
    neighbours[[0, -1]] = 1.0
    c = D / dx**2
    side = np.full(cells - 1, c)
    A = diags([side, -c*neighbours - kx, side], [-1, 0, 1], format="csr")
    n = expm_multiply(A * t, np.ones(cells))
    mean, var = mean_var(kx, n)
    slope = kx @ (A @ n) / n.sum() - mean * (np.sum(A @ n) / n.sum())
    return -slope / var


print(f"Hop barrier {hop_barrier:.1f} eV, prefactor {hop_prefactor:.0e} 1/s, "
      f"length {hop_length:.3f} nm")
print(f"   hop rate {hop:.1f} 1/s per direction, D = {D:.1f} nm^2/s")
print(f"   strips: total width {total_width/1000:.0f} um")
for t in times[1:]:
    fine, coarse = strip_ratio(t, 3000), strip_ratio(t, 1500)
    assert abs(fine - coarse) < 0.01
    print(f"   at {t:.0f} s: sqrt(2*D*t) = {np.sqrt(2*D*t):.1f} nm, "
          f"-slope/variance = {fine:.4f}")

# Pairing on dimers: only doubly occupied dimers desorb hydrogen.
pair_energy = 0.25
g = 4 * np.exp(-pair_energy / (kB * T0))


def paired_fraction(theta):
    a = 1 - g / 4
    single = (-g/2 + np.sqrt(g*g/4 + 4*a*g*theta*(1-theta))) / (2*a)
    return (theta - single / 2) / theta


# Check the closed form against the dimer partition function.
for z in (0.1, 1.0, 5.0):
    weight = np.array([1.0, 2*z, z*z*np.exp(pair_energy/(kB*T0))])
    occ = weight / weight.sum()
    th = occ[2] + occ[1] / 2
    assert abs(paired_fraction(th) - occ[2] / th) < 1e-10

hp = 0.05
grid = np.array([10-hp, 10, 10+hp, 60-hp, 60, 60+hp])
pair = solve_ivp(lambda t, th: -k * th * paired_fraction(th), (0, 61),
                 np.ones(3), method="DOP853", rtol=1e-11, atol=1e-14,
                 t_eval=grid, max_step=0.5)
assert pair.success
k_pair = [mean_var(k * paired_fraction(th), share0 * th)[0]
          for th in pair.y.T]
print(f"Dimer pairing energy {pair_energy:.2f} eV, full initial coverage (variance of k * paired fraction):")
for j in (1, 4):
    th = pair.y[:, j]
    kappa = k * paired_fraction(th)
    mean, var = mean_var(kappa, share0 * th)
    slope = (k_pair[j+1] - k_pair[j-1]) / (2*hp)
    d = 1e-5
    log_der = (np.log(paired_fraction(th*(1+d)))
               - np.log(paired_fraction(th*(1-d)))) / (2*d)
    p = share0 * th / (share0 @ th)
    assert abs(slope / (-var - p @ (kappa**2 * log_der)) - 1) < 1e-3
    print(f"   at {grid[j]:.0f} s: k_app = {mean:.5f} 1/s, "
          f"variance = {var:.4e} 1/s^2, -slope/variance = {-slope/var:.3f}")

# Readsorption from residual hydrogen gas.
pressure, sticking, gas_T = 1e-8, 1e-5, 300.0
mass = 2 * 1.008 * const.atomic_mass
impact = pressure * const.torr / np.sqrt(2*np.pi*mass*const.k*gas_T) * 1e-4
uptake = 2 * sticking * impact
n60 = populations(60.0)
loss = density0 * (k @ n60)
assert uptake < 0.01 * loss
print(f"H2 gas {pressure:.0e} Torr, {gas_T:.0f} K, sticking {sticking:.0e}:")
print(f"   uptake {uptake:.3e}, desorption at 60 s {loss:.3e} "
      f"atoms/(cm^2 s), ratio {uptake/loss:.2e}")

print("success")
```

It prints:

```
Temperature 780 K, kB*T = 0.06722 eV
Prefactor 1.0e+15 1/s, initial density 7.0e+14 cm^-2
Barrier 2.4 eV: initial share 0.3, k = 0.31116 1/s
Barrier 2.5 eV: initial share 0.5, k = 0.07029 1/s
Barrier 2.6 eV: initial share 0.2, k = 0.01588 1/s
t = 0 s: N/N0 = 1.00000, shares 0.30000 0.50000 0.20000
   k_app = 0.13167 1/s, variance = 1.4231e-02 1/s^2
   d k_app/dt from ln N = -1.4231e-02 1/s^2
   -d ln(signal)/dt = 0.23975 1/s
t = 10 s: N/N0 = 0.43158, shares 0.03095 0.57367 0.39538
   k_app = 0.05623 1/s, variance = 2.7688e-03 1/s^2
   d k_app/dt from ln N = -2.7688e-03 1/s^2
   -d ln(signal)/dt = 0.10547 1/s
t = 60 s: N/N0 = 0.08452, shares 0.00000 0.08720 0.91280
   k_app = 0.02062 1/s, variance = 2.3565e-04 1/s^2
   d k_app/dt from ln N = -2.3565e-04 1/s^2
   -d ln(signal)/dt = 0.03205 1/s
Initial-weight variance / true variance at 10 s = 5.140
Decrease of k_app from 0 to 60 s = 0.11105 1/s; integral of variance = 0.11105 1/s
k_app at 600 s = 0.01588 1/s
Readings N/N0 at 8, 10, 12 s: 0.485989 0.431584 0.387594
Interval k_app: 0.059362, 0.053752 1/s; variance 2.8051e-03 1/s^2
Gamma rates: mean 0.1 1/s, shape 2, order 1.5
   at 10 s: N/N0 = 0.44444, k_app = 0.06667 1/s, variance = 2.2222e-03 1/s^2
Fast exchange, two fastest classes, 50 1/s each way:
   k_app at 1 and 10 s = 0.19058, 0.19058 1/s; variance = 1.4506e-02 1/s^2
Temperature drift 0.01 K/s:
   at 10 s: drift term / variance = 0.0097
   at 60 s: drift term / variance = 0.0429
Hop barrier 1.7 eV, prefactor 1e+14 1/s, length 0.384 nm
   hop rate 1037.2 1/s per direction, D = 152.9 nm^2/s
   strips: total width 30 um
   at 10 s: sqrt(2*D*t) = 55.3 nm, -slope/variance = 0.9922
   at 60 s: sqrt(2*D*t) = 135.5 nm, -slope/variance = 0.9652
Dimer pairing energy 0.25 eV, full initial coverage (variance of k * paired fraction):
   at 10 s: k_app = 0.05147 1/s, variance = 1.6690e-03 1/s^2, -slope/variance = 1.548
   at 60 s: k_app = 0.01832 1/s, variance = 8.5119e-05 1/s^2, -slope/variance = 2.437
H2 gas 1e-08 Torr, 300 K, sticking 1e-05:
   uptake 2.857e+08, desorption at 60 s 1.220e+12 atoms/(cm^2 s), ratio 2.34e-04
success
```
